# Diagonal natural-orbital form of a two-electron wavefunction

A two-electron wavefunction expanded in products of orbitals has one coefficient for each pair of orbitals. A suitable choice of orbitals reduces this double sum to a single sum, and the same orbitals diagonalise the one-electron density matrix.

## Premises and conventions

1. The state is a spin function times a spatial function $\Psi(1,2)\equiv\Psi(\mathbf r_1,\mathbf r_2)$. The singlet spin function is antisymmetric and the triplet spin functions are symmetric. The Pauli principle therefore requires $\Psi(2,1)=\Psi(1,2)$ for a singlet and $\Psi(2,1)=-\Psi(1,2)$ for a triplet.
2. $\Psi$ is real.
3. $\Psi$ is normalised: $\iint\Psi^2\,d\mathbf r_1\,d\mathbf r_2=1$.

Orbitals are real square-integrable functions of one position, with $\langle f|g\rangle=\int fg\,d\mathbf r$. Infinite orbital expansions are understood to converge in the mean square.

The spin-summed one-electron density matrix is

$$\gamma(\mathbf r,\mathbf r')=2\int\Psi(\mathbf r,\mathbf s)\,\Psi(\mathbf r',\mathbf s)\,d\mathbf s. \tag{1}$$

The prefactor makes its trace equal to the number of electrons. Its eigenfunctions are the **natural orbitals**, and its eigenvalues $n_k$ are their **occupations**.

## Step 1. Read the wavefunction as an operator

Take any complete orthonormal set of orbitals $\chi_p$. Their products form a complete orthonormal set for functions of two positions, so

$$\Psi(1,2)=\sum_{p,q}C_{pq}\,\chi_p(1)\chi_q(2),\qquad \sum_{p,q}C_{pq}^2=1, \tag{2}$$

where the second relation is Parseval's identity.

> **Predict.** Which one-electron operator has the matrix $C$, and how is $\gamma$ built from it?

It is the integral operator whose kernel is the wavefunction:

$$(Af)(\mathbf r)=\int\Psi(\mathbf r,\mathbf s)\,f(\mathbf s)\,d\mathbf s.$$

Projecting Eq. (2) on $\chi_p(1)\chi_q(2)$ gives $C_{pq}=\langle\chi_p|A\chi_q\rangle$. The transpose $A^{\mathsf T}$ has the kernel $\Psi(\mathbf s,\mathbf r)$, so the integral in Eq. (1) is an operator product:

$$\gamma=2AA^{\mathsf T}. \tag{3}$$

By premise 3 the kernel is square-integrable. Hence $A$ is a Hilbert–Schmidt operator, and such operators are compact. Since Eq. (2) holds in every orthonormal basis, simplifying $\Psi$ amounts to simplifying the matrix of $A$.

## Step 2. Diagonalise the singlet

> **Predict.** For a singlet, $A^{\mathsf T}=A$. Which basis removes the terms with $p\ne q$?

The eigenfunctions of $A$ do. By the spectral theorem, a compact self-adjoint operator on a real Hilbert space has a complete orthonormal set of eigenfunctions with real eigenvalues, once a basis of its null space is included:

$$A\phi_k=c_k\phi_k.$$

In this basis $C_{jk}=\langle\phi_j|A\phi_k\rangle=c_k\delta_{jk}$, and Eq. (2) becomes

$$\boxed{\Psi(1,2)=\sum_k c_k\,\phi_k(1)\phi_k(2),\qquad\sum_k c_k^2=1.} \tag{4}$$

Each term places both electrons in one orbital. We call $c_k$ its **amplitude**.

## Step 3. Find the occupations

> **Predict.** Apply Eq. (3) to $\phi_k$. What is its occupation, and can the amplitude be recovered from it?

For the singlet $A^{\mathsf T}=A$, so Eq. (3) gives $\gamma\phi_k=2c_kA\phi_k=2c_k^2\phi_k$. The $\phi_k$ are natural orbitals, with

$$\boxed{n_k=2c_k^2.} \tag{5}$$

The occupations lie between zero and two and add up to two. An occupation fixes the magnitude of an amplitude and leaves its sign open.

> **Predict.** Does every set of natural orbitals put the singlet into the form (4)?

No. Take two orthonormal orbitals with opposite amplitudes, and define $\chi_\pm=(\phi_a\pm\phi_b)/\sqrt2$. Multiplying out shows that

$$\frac{\phi_a(1)\phi_a(2)-\phi_b(1)\phi_b(2)}{\sqrt2}=\frac{\chi_+(1)\chi_-(2)+\chi_-(1)\chi_+(2)}{\sqrt2}.$$

Both $\phi_a$ and $\phi_b$ have occupation 1, so $\chi_+$ and $\chi_-$ are natural orbitals too. Yet the right side has no diagonal term.

In general, an eigenspace of $\gamma$ with occupation $n>0$ is spanned by the $\phi_k$ with $c_k=\pm\sqrt{n/2}$. If these amplitudes share one sign, $A$ is a multiple of the identity there, and any orthonormal basis of the eigenspace serves. If both signs occur, $A$ itself must be diagonalised within that eigenspace.

## Step 4. Pair the orbitals of the triplet

For a triplet, $A^{\mathsf T}=-A$. Any orbital $f$ then satisfies

$$\langle f|Af\rangle=\langle A^{\mathsf T}f|f\rangle=-\langle f|Af\rangle=0. \tag{6}$$

The diagonal of $C$ thus vanishes in every basis.

> **Predict.** What is the smallest nonzero block that $C$ can have? Which self-adjoint operator could be used to find it?

The smallest block has two rows and two columns, and the operator is $B=AA^{\mathsf T}=-A^2$. It is compact and self-adjoint, so the spectral theorem applies. Its eigenvalues are non-negative because $\langle f|Bf\rangle=\|Af\|^2$.

Choose a normalised $v$ with $Bv=\sigma^2v$ and $\sigma>0$, and define its partner $u=Av/\sigma$. Then

$$\langle u|u\rangle=\frac{\langle v|Bv\rangle}{\sigma^2}=1,\qquad Au=-\frac{Bv}{\sigma}=-\sigma v,$$

and $\langle v|u\rangle=0$ by Eq. (6). The partner belongs to the same eigenvalue, since $Bu=-A(Au)=\sigma Av=\sigma^2u$. In the ordered basis $(u,v)$, the matrix of $A$ is

$$\begin{pmatrix}0&\sigma\\-\sigma&0\end{pmatrix}.$$

> **Predict.** If the construction is repeated with an orbital orthogonal to this pair, can its partner overlap the pair?

It cannot. If $f$ is orthogonal to $u$ and $v$, then

$$\langle u|Af\rangle=-\langle Au|f\rangle=\sigma\langle v|f\rangle=0,\qquad \langle v|Af\rangle=-\sigma\langle u|f\rangle=0.$$

Compactness makes each eigenspace of $B$ with $\sigma>0$ finite-dimensional, so repetition exhausts it in orthonormal pairs. Different eigenspaces are mutually orthogonal. The null space of $B$ contributes nothing to $\Psi$, because $Bf=0$ implies $\|Af\|=0$.

Equation (2) therefore reduces to one block $\sigma_k[u_k(1)v_k(2)-v_k(1)u_k(2)]$ per pair. The bracket has norm $\sqrt2$, so we set $c_k=\sqrt{2}\sigma_k$:

$$\boxed{\Psi(1,2)=\sum_k c_k\,\frac{u_k(1)v_k(2)-v_k(1)u_k(2)}{\sqrt2},\qquad\sum_k c_k^2=1.} \tag{7}$$

> **Predict.** Is the occupation of $u_k$ again $2c_k^2$?

It is half of that. Equation (3) gives $\gamma=2B$, whose eigenvalue on both members of a pair is $2\sigma_k^2$:

$$\boxed{n(u_k)=n(v_k)=c_k^2.} \tag{8}$$

The nonzero occupations of a triplet are pairwise degenerate and do not exceed 1. Counting both members of every pair gives the total of two. No Hamiltonian entered the argument, so Eqs. (4), (5), (7) and (8) hold for any function of the respective symmetry that meets the three premises.

## Step 5. Truncate the sum

> **Predict.** How large is the error when some terms are dropped?

The terms of Eq. (4) are orthonormal two-electron functions, and so are those of Eq. (7). Let $\Psi'$ be the part kept, without renormalisation. Parseval's identity gives the **discarded weight**

$$\Delta=\|\Psi-\Psi'\|^2=1-\sum_{k\ \mathrm{kept}}c_k^2. \tag{9}$$

In both spin cases this is half the total occupation of the dropped orbitals. For a given number of terms, keeping those with the largest $|c_k|$ minimises $\Delta$.

## Illustration: the $1s^2$ singlet of Li⁺

Use atomic units, with a nucleus of charge $Z$ = 3 fixed at the origin. Assume the model function

$$\Psi\propto e^{-Z(r_1+r_2)}\left(1+\tfrac{1}{2}r_{12}\right).$$

Its coefficients are those of Kato's cusp conditions: the spherically averaged function has logarithmic slope $-Z$ at the nucleus and $\tfrac{1}{2}$ where the electrons meet. All numbers below belong to this model.

Put $x=Zr_1$, $y=Zr_2$, $x_{12}=Zr_{12}$ and $b=1/(2Z)$. Rescaling and renormalising the orbitals preserves their orthonormality and so leaves the amplitudes unchanged. In the scaled coordinates

$$\Psi=\frac{e^{-x-y}\,(1+bx_{12})}{\pi\sqrt S},$$

where $S$ ensures normalisation.

Let $t$ be the cosine of the angle between the two positions, and $x_<$ and $x_>$ the smaller and larger of $x$ and $y$. Multiply the Legendre expansion $1/x_{12}=\sum_\ell x_<^\ell P_\ell(t)/x_>^{\ell+1}$ by $x_{12}^2=x^2+y^2-2xyt$. The recurrence $(2\ell+1)tP_\ell=(\ell+1)P_{\ell+1}+\ell P_{\ell-1}$ then gives

$$x_{12}=\sum_{\ell=0}^\infty g_\ell\,P_\ell(t),\qquad g_\ell=\frac{x_<^{\ell+2}}{(2\ell+3)\,x_>^{\ell+1}}-\frac{x_<^{\ell}}{(2\ell-1)\,x_>^{\ell-1}}.$$

Angular averaging turns $x_{12}$ into $g_0$ and $x_{12}^2$ into $x^2+y^2$. Their integrals with the radial weight $(4xy\,e^{-x-y})^2$ are $J$ = 2.1875 and $6$, so $S=1+2Jb+6b^2$ = 1.896.

> **Predict.** The function depends on direction through $t$ alone. Which orbitals must share an amplitude?

The $2\ell+1$ orbitals with the same $\ell$ and the same radial function do. For real spherical harmonics the addition theorem reads

$$P_\ell(t)=\frac{4\pi}{2\ell+1}\sum_mY_{\ell m}(1)Y_{\ell m}(2).$$

Inserting $\phi=f(x)Y_{\ell m}/x$ into $A\phi=c\phi$ and integrating over angles leaves an equation independent of $m$:

$$\int_0^\infty K_\ell(x,y)f(y)\,dy=c\,f(x),\qquad K_\ell=\frac{4xy\,e^{-x-y}\,(\delta_{\ell0}+bg_\ell)}{(2\ell+1)\sqrt S}.$$

To solve it, take the points $x_i=(ih)^2$ and weights $w_i=2ih^2$ for $i=1,\dots,N$, with $N$ = 24 and $h$ = 0.15. The amplitudes are obtained as eigenvalues of the symmetric matrix $\sqrt{w_iw_j}\,K_\ell(x_i,x_j)$. Within each $\ell$, label them $\nu=\ell+1,\ell+2,\dots$ in order of decreasing magnitude.

| Label $\nu\ell$ | Number of orbitals | Amplitude $c$ | Occupation $2c^2$ of each orbital |
|---|---|---|---|
| 1s | 1 | 0.9970 | 1.9879 |
| 2s | 1 | −0.0237 | 0.00113 |
| 2p | 3 | −0.0420 | 0.00353 |
| 3s | 1 | −0.00326 | 2.12 × 10⁻⁵ |
| 3p | 3 | −0.00443 | 3.93 × 10⁻⁵ |
| 3d | 5 | −0.00473 | 4.47 × 10⁻⁵ |

A coarser grid of 20 points over the same range changes each amplitude by less than one part in a thousand. The five amplitudes after 1s are negative, which the occupations do not record.

> **Predict.** To keep the largest of these terms first, should you add orbitals by $\ell$ or by $\nu$?

By $\nu$: both amplitudes with $\nu=2$ exceed in magnitude all three with $\nu=3$. Adding whole shells of equal $\nu$ defines the **principal expansion**, and each shell holds $\sum_{\ell=0}^{\nu-1}(2\ell+1)=\nu^2$ orbitals. Stopping after the first, second or third shell keeps 1, 5 or 14 terms of Eq. (4). By Eq. (9), the discarded weights are 0.0061, 2.2 × 10⁻⁴ and 4 × 10⁻⁵, respectively.